# Why a zero-point barrier shift spoils the classical Vineyard rate when hot: verification in Python

```python
"""
Result under test: adding the zero-point shift dEz to the barrier of a classical
Vineyard rate makes the rate worse at high temperature. Quantum partition
functions correct the classical rate only at order (h nu / kT)^2, while the
shift alone changes it at order h nu / kT.

Symbols: WELL, SADDLE = real mode frequencies (THz); NU_B = size of the unstable
saddle frequency (THz); BARRIER = bare potential barrier (eV); x = h nu/(2kT);
classical = Vineyard rate; hybrid = Vineyard rate with zero-point-shifted barrier;
quantum = harmonic quantum transition-state rate, without tunnelling.
Energies are in eV, frequencies in THz and temperatures in K unless stated.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

H = const.h / const.e * 1e12          # eV per THz
KB = const.k / const.e                # eV per K
WELL = np.array([105.0, 28.0, 24.0])
SADDLE = np.array([45.0, 40.0])
NU_B = 35.0
BARRIER = 1.2
HOP_NM = 0.25
FILM_NM = 100.0
T_HOT, T_USE = 1200.0, 500.0


def log_sinh_ratio(x):
    """ln(sinh(x)/x), safe for large x."""
    x = np.asarray(x, dtype=float)
    return x + np.log1p(-np.exp(-2 * x)) - np.log(2 * x)


def log_quantum(T, well=WELL, saddle=SADDLE):
    """ln(quantum rate / classical rate)."""
    c = H / (2 * KB * T)
    return float(log_sinh_ratio(c * well).sum() - log_sinh_ratio(c * saddle).sum())


def zero_point_shift(well=WELL, saddle=SADDLE):
    return H * (saddle.sum() - well.sum()) / 2


def log_hybrid(T, well=WELL, saddle=SADDLE):
    """ln(hybrid rate / classical rate)."""
    return float(-zero_point_shift(well, saddle) / (KB * T))


def vineyard_prefactor(well=WELL, saddle=SADDLE):
    return float(np.prod(well) / np.prod(saddle))


def classical_rate(T):
    """Hop rate in 1/s."""
    return vineyard_prefactor() * 1e12 * np.exp(-BARRIER / (KB * T))


def integrate(values, grid):
    return float(np.sum((values[1:] + values[:-1]) * np.diff(grid)) / 2)


def log_rate_from_levels(T):
    """ln(rate/THz) from the staircase count of open saddle states."""
    kt = KB * T
    n = np.arange(500) + 0.5
    levels = np.sort((H * (SADDLE[0] * n[:, None] + SADDLE[1] * n[None, :])).ravel())
    boltz = np.append(np.exp(-levels / kt), 0.0)
    count = np.arange(1, levels.size + 1)
    flux = kt * np.sum(count * (boltz[:-1] - boltz[1:])) / H
    log_q = sum(np.log(np.exp(-H * nu * n / kt).sum()) for nu in WELL)
    return np.log(flux) - log_q - BARRIER / kt


def grid_levels(kinetic, potential, grid):
    """Levels of -kinetic d2/dy2 + potential(y) in a sinc basis."""
    step = grid[1] - grid[0]
    diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
    safe = np.where(diff == 0, 1, diff)
    kin = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0) ** np.abs(diff) / safe**2)
    return np.linalg.eigvalsh(kinetic * kin / step**2 + np.diag(potential(grid)))


# --- Oscillator partition function: diagonalization against 1/(2 sinh x)
for u in (0.5, 2.0, 5.0):
    osc = grid_levels(0.5, lambda y: 0.5 * y**2, np.linspace(-14, 14, 260))
    assert abs(np.exp(-u * osc).sum() * 2 * np.sinh(u / 2) - 1) < 1e-6

# --- Cancellation of the linear term, by symbolic series
us = sp.symbols("u", positive=True)
excited = sp.series(us / (1 - sp.exp(-us)), us, 0, 4).removeO()
ground = sp.series(sp.exp(-us / 2), us, 0, 4).removeO()
product = sp.expand(excited * ground)
assert excited.coeff(us, 1) == sp.Rational(1, 2)
assert ground.coeff(us, 1) == -sp.Rational(1, 2)
assert product.coeff(us, 1) == 0 and product.coeff(us, 3) == 0
assert product.coeff(us, 2) == -sp.Rational(1, 24)

# --- Vineyard formula against classical flux on a coupled anharmonic surface
K_SIDE, SHEAR = 4.0, 0.5


def surface(x, y):
    return (x**2 - 1) ** 2 + 0.5 * K_SIDE * (y - SHEAR * x) ** 2


def hessian(x, y, d=1e-3):
    xx = (surface(x + d, y) - 2 * surface(x, y) + surface(x - d, y)) / d**2
    yy = (surface(x, y + d) - 2 * surface(x, y) + surface(x, y - d)) / d**2
    xy = (surface(x + d, y + d) - surface(x + d, y - d)
          - surface(x - d, y + d) + surface(x - d, y - d)) / (4 * d**2)
    return np.array([[xx, xy], [xy, yy]])


hess_well, hess_saddle = hessian(1.0, SHEAR), hessian(0.0, 0.0)
om_well = np.sqrt(np.linalg.eigvalsh(hess_well))
curv, vecs = np.linalg.eigh(hess_saddle)
assert curv[0] < 0 < curv[1]
om_b, om_side = np.sqrt(-curv[0]), np.sqrt(curv[1])
deviation = []
for kt in (0.01, 0.005):
    gx, gy = np.linspace(0.2, 1.8, 801), np.linspace(-0.7, 1.7, 801)
    weights = np.exp(-surface(gx[:, None], gy[None, :]) / kt)
    z_well = weights.sum() * (gx[1] - gx[0]) * (gy[1] - gy[0])
    s = np.linspace(-1, 1, 4001)
    z_line = integrate(np.exp(-surface(s * vecs[0, 1], s * vecs[1, 1]) / kt), s)
    flux_rate = np.sqrt(kt / (2 * np.pi)) * z_line / z_well
    formula = om_well.prod() / om_side / (2 * np.pi) * np.exp(-1 / kt)
    deviation.append(flux_rate / formula - 1)
assert abs(deviation[0]) < 0.005
assert 1.8 < deviation[0] / deviation[1] < 2.2   # error vanishes in proportion to kT

# --- Harmonic well and parabolic barrier top: the leading total correction,
# tunnelling included, is the trace difference
b = 0.05                                         # hbar/kT in the same model units
total = (log_sinh_ratio(b * om_well / 2).sum() - log_sinh_ratio(b * om_side / 2)
         + np.log((b * om_b / 2) / np.sin(b * om_b / 2)))
trace_term = b**2 * (np.trace(hess_well) - np.trace(hess_saddle)) / 24
assert abs(total / trace_term - 1) < 0.01

# --- Quantum rate of the example: state counting against the sinh formula
for T in (T_USE, T_HOT, 2000.0):
    from_formula = np.log(classical_rate(T) / 1e12) + log_quantum(T)
    assert abs(log_rate_from_levels(T) - from_formula) < 1e-6


# --- Orders of the two errors, from explicit level sums (formal high T)
def log_quantum_sums(T):
    n = np.arange(8000) + 0.5

    def one(nu):
        a = H * nu / (KB * T)
        return np.log(a * np.exp(-a * n).sum())
    return sum(one(nu) for nu in SADDLE) - sum(one(nu) for nu in WELL)


lo, hi = 2e4, 4e4
ratio_classical = log_quantum_sums(lo) / log_quantum_sums(hi)
ratio_hybrid = ((log_hybrid(lo) - log_quantum_sums(lo))
                / (log_hybrid(hi) - log_quantum_sums(hi)))
assert abs(ratio_classical - 4) < 0.03
assert abs(ratio_hybrid - 2) < 0.06

# --- Low-temperature limit of hybrid/quantum (formal, no tunnelling)
T_cold = 60.0
cold = np.exp(log_hybrid(T_cold) - log_quantum_sums(T_cold))
assert abs(cold / (H * vineyard_prefactor() / (KB * T_cold)) - 1) < 1e-3


# --- Apparent activation energy: slope of counted rate against coth formula
def activation_energy(T):
    def mean_energy(nu):
        return H * nu / 2 / np.tanh(H * nu / (2 * KB * T))
    return BARRIER + KB * T + mean_energy(SADDLE).sum() - mean_energy(WELL).sum()


beta, db = 1 / (KB * T_HOT), 1e-3
slope = -(log_rate_from_levels(1 / (KB * (beta + db)))
          - log_rate_from_levels(1 / (KB * (beta - db)))) / (2 * db)
assert abs(slope - activation_energy(T_HOT)) < 1e-5
assert abs(activation_energy(4e4) - BARRIER) < 0.01 * abs(zero_point_shift()) * 5

# --- Prefactor that belongs with the zero-point-shifted barrier
c_hot = H / (KB * T_HOT)
paired_prefactor = (KB * T_HOT / H * np.prod(1 - np.exp(-c_hot * WELL))
                    / np.prod(1 - np.exp(-c_hot * SADDLE)))
paired_log = np.log(paired_prefactor) - (BARRIER + zero_point_shift()) / (KB * T_HOT)
assert abs(paired_log - log_rate_from_levels(T_HOT)) < 1e-6

# --- Tunnelling: symmetric Eckart barrier with the same height and curvature
HNU_B = H * NU_B


def eckart_transmission(E):
    wave = np.sinh(2 * np.pi * np.sqrt(E * BARRIER) / HNU_B) ** 2
    wall = np.cosh(np.pi / 2 * np.sqrt(16 * (BARRIER / HNU_B) ** 2 - 1)) ** 2
    return wave / (wave + wall)


def tunnelling(T):
    kt = KB * T
    E = np.linspace(0, BARRIER + 40 * kt, 20001)
    return integrate(eckart_transmission(E) * np.exp(-(E - BARRIER) / kt), E) / kt


v = BARRIER / HNU_B                              # units hbar = m = omega_b = 1
width = np.sqrt(2 * v)
for fraction in (0.85, 1.0, 1.1):
    k = np.sqrt(2 * fraction * v)
    sol = solve_ivp(
        lambda q, w: [w[1], 2 * v * (1 / np.cosh(q / width) ** 2 - fraction) * w[0]],
        (10 * width, -10 * width), [1 + 0j, 1j * k], method="DOP853",
        rtol=1e-9, atol=1e-10)
    incident = (sol.y[0, -1] + sol.y[1, -1] / (1j * k)) / 2
    solved = 1 / abs(incident) ** 2
    assert abs(solved / eckart_transmission(fraction * BARRIER) - 1) < 1e-3

u_hot = HNU_B / (KB * T_HOT)
parabolic = (u_hot / 2) / np.sin(u_hot / 2)
above = np.linspace(-6, 6, 60001)                # energy measured from barrier top
open_prob = 1 / (1 + np.exp(-2 * np.pi * above / HNU_B))
quad = integrate(open_prob * np.exp(-above / (KB * T_HOT)), above) / (KB * T_HOT)
assert abs(quad / parabolic - 1) < 1e-4


# --- Temperature at which hybrid and classical log errors are equal
def error_gap(T, with_tunnelling):
    true = log_quantum(T) + (np.log(tunnelling(T)) if with_tunnelling else 0.0)
    return abs(log_hybrid(T) - true) - abs(true)


equal_T = []
for flag in (False, True):
    scan = np.sign([error_gap(T, flag) for T in np.linspace(300, 3000, 109)])
    assert scan[0] < 0 < scan[-1] and np.count_nonzero(np.diff(scan)) == 1
    equal_T.append(brentq(error_gap, 300, 3000, args=(flag,)))
assert max(equal_T) < T_HOT
single_mode = 2 * brentq(lambda x: float(log_sinh_ratio(x)) - x / 2, 1, 10)

# --- A mode set for which the shift has the wrong sign
ODD_WELL, ODD_SADDLE = np.array([100.0, 10.0, 10.0]), np.array([70.0, 60.0])
odd_quantum = np.exp(log_quantum(T_HOT, ODD_WELL, ODD_SADDLE))
odd_hybrid = np.exp(log_hybrid(T_HOT, ODD_WELL, ODD_SADDLE))
assert odd_quantum > 1 > odd_hybrid

# --- Anharmonic O-H stretch: Morse well, quantum against classical
DEPTH = 4.6


def morse(y):
    return DEPTH * (1 - np.exp(-y)) ** 2


def morse_logs(hnu, T):
    """ln(Z_classical/Z_quantum), ln(Z_classical/Z_harmonic classical), levels."""
    kt = KB * T
    y = np.linspace(-1.5, 6, 420)
    levels = grid_levels(hnu**2 / (4 * DEPTH), morse, y)
    fine = np.linspace(-1.5, 6, 20001)
    z_cl = (np.sqrt(2 * np.pi * kt) * np.sqrt(2 * DEPTH) / (2 * np.pi * hnu)
            * integrate(np.exp(-morse(fine) / kt), fine))
    return (np.log(z_cl / np.exp(-levels / kt).sum()), np.log(z_cl * hnu / kt), levels)


stretch = H * WELL[0]
morse_quantum, morse_classical, morse_levels = morse_logs(stretch, T_HOT)
half = np.arange(3) + 0.5
assert np.allclose(morse_levels[:3],
                   stretch * half - (stretch * half) ** 2 / (4 * DEPTH), atol=1e-6)
# Quartering and eighthing h: an even correction falls by 4 between the two
even = morse_logs(stretch / 4, T_HOT)[0] / morse_logs(stretch / 8, T_HOT)[0]
assert abs(even - 4) < 0.2

# --- Diffusion on a cubic network: spread of a hopping chain gives D = k d^2
size = 61
chain = np.diag(np.ones(size - 1), 1) + np.diag(np.ones(size - 1), -1)
chain -= np.diag(chain.sum(axis=0))
prob = expm(4.0 * chain)[:, size // 2]
spread = np.sum(prob * (np.arange(size) - size // 2) ** 2)
assert abs(spread / (2 * 4.0) - 1) < 1e-8


def diffusivity(rate):
    return rate * (HOP_NM * 1e-7) ** 2           # cm2/s


def film_time(rate):
    return (FILM_NM * 1e-7) ** 2 / (2 * diffusivity(rate))


# --- Host modes left out: three modes stiffening by 10% at the saddle
host_well, host_saddle = np.full(3, 15.0), np.full(3, 16.5)
host_quantum = np.exp(log_quantum(T_HOT, host_well, host_saddle))
host_classical = vineyard_prefactor(host_well, host_saddle)

# --- Isotope ratio: only the light atom moves, so frequencies scale as m^(-1/2)
root2 = np.sqrt(2.0)
iso_classical = vineyard_prefactor() / vineyard_prefactor(WELL / root2, SADDLE / root2)
iso_quantum = iso_classical * np.exp(
    log_quantum(T_HOT) - log_quantum(T_HOT, WELL / root2, SADDLE / root2))
iso_hybrid = iso_classical * np.exp(
    log_hybrid(T_HOT) - log_hybrid(T_HOT, WELL / root2, SADDLE / root2))

# --- Numbers for the text
print("well modes (THz):", *WELL)
print("real saddle modes (THz):", *SADDLE)
print(f"unstable mode {NU_B:.0f} THz; bare barrier {BARRIER:.2f} eV")
print(f"hop length {HOP_NM:.2f} nm; film {FILM_NM:.0f} nm")
print(f"Vineyard prefactor: {vineyard_prefactor():.2f} THz")
print(f"zero-point shift: {zero_point_shift():.4f} eV")
print(f"shifted barrier: {BARRIER + zero_point_shift():.4f} eV")
print(f"kT at {T_HOT:.0f} K: {KB * T_HOT:.5f} eV; kT/h: {KB * T_HOT / H:.3f} THz")
print(f"x = h nu/2kT at {T_HOT:.0f} K, well:", *np.round(c_hot * WELL / 2, 4))
print(f"x at {T_HOT:.0f} K, saddle:", *np.round(c_hot * SADDLE / 2, 4))
print("ln(sinh x/x), well:", *np.round(log_sinh_ratio(c_hot * WELL / 2), 4))
print("ln(sinh x/x), saddle:", *np.round(log_sinh_ratio(c_hot * SADDLE / 2), 4))
leading = c_hot**2 * (np.sum(WELL**2) - np.sum(SADDLE**2)) / 24
print(f"ln(quantum/classical): {log_quantum(T_HOT):.4f}; leading term {leading:.4f}")
print(f"ln(hybrid/classical): {log_hybrid(T_HOT):.4f}")
print("T(K) quantum/class. hybrid/class. hybrid/quantum Eckart tunnelling")
for T in (500.0, 700.0, 1000.0, 1200.0, 1500.0, 2000.0):
    lq, lz = log_quantum(T), log_hybrid(T)
    print(f"{T:.0f} {np.exp(lq):.3f} {np.exp(lz):.3f} "
          f"{np.exp(lz - lq):.3f} {tunnelling(T):.3f}")
for T in (T_HOT, T_USE):
    for name, factor in (("classical", 0.0), ("quantum", log_quantum(T)),
                         ("hybrid", log_hybrid(T))):
        r = classical_rate(T) * np.exp(factor)
        print(f"{T:.0f} K {name}: k {r:.3e} 1/s, D {diffusivity(r):.3e} cm2/s, "
              f"time {film_time(r):.3e} s")
print(f"prefactor paired with shifted barrier, {T_HOT:.0f} K: {paired_prefactor:.2f} THz")
print(f"apparent activation energy, {T_HOT:.0f} K: {activation_energy(T_HOT):.4f} eV")
print(f"apparent activation energy, {T_USE:.0f} K: {activation_energy(T_USE):.4f} eV")
print(f"equal-error temperature, no tunnelling: {equal_T[0]:.0f} K")
print(f"equal-error temperature, with tunnelling: {equal_T[1]:.0f} K")
print(f"single well mode, equal errors at h nu/kT = {single_mode:.3f}")
print(f"error ratio on doubling T: classical {ratio_classical:.3f}, hybrid {ratio_hybrid:.3f}")
print(f"H/D ratio {T_HOT:.0f} K: classical {iso_classical:.3f}, "
      f"quantum {iso_quantum:.3f}, hybrid {iso_hybrid:.3f}")
print("wrong-sign set, well (THz):", *ODD_WELL, "saddle:", *ODD_SADDLE)
print(f"its factors at {T_HOT:.0f} K: quantum {odd_quantum:.3f}, hybrid {odd_hybrid:.3f}")
print(f"parabolic tunnelling factor, {T_HOT:.0f} K: {parabolic:.3f}")
print(f"parabolic formula diverges at {HNU_B / (2 * np.pi * KB):.0f} K")
with_tunnel = log_quantum(T_HOT) + np.log(tunnelling(T_HOT))
print(f"quantum x tunnelling / classical, {T_HOT:.0f} K: {np.exp(with_tunnel):.3f}")
print(f"hybrid / (quantum x tunnelling): {np.exp(log_hybrid(T_HOT) - with_tunnel):.3f}")
harmonic_stretch = np.exp(float(log_sinh_ratio(c_hot * WELL[0] / 2)))
print(f"O-H stretch quantum factor: harmonic {harmonic_stretch:.3f}, "
      f"Morse {np.exp(morse_quantum):.3f} (depth {DEPTH:.1f} eV)")
print(f"Morse/harmonic classical partition function: {np.exp(morse_classical):.3f}")
print(f"host modes {host_well[0]:.1f} to {host_saddle[0]:.1f} THz (three): "
      f"quantum {host_quantum:.3f}, prefactor {host_classical:.3f}")
print(f"rate factor for 0.05 eV barrier error, {T_HOT:.0f} K: "
      f"{np.exp(0.05 / (KB * T_HOT)):.3f}")
print("checks complete")
```

Printed output:

```
well modes (THz): 105.0 28.0 24.0
real saddle modes (THz): 45.0 40.0
unstable mode 35 THz; bare barrier 1.20 eV
hop length 0.25 nm; film 100 nm
Vineyard prefactor: 39.20 THz
zero-point shift: -0.1489 eV
shifted barrier: 1.0511 eV
kT at 1200 K: 0.10341 eV; kT/h: 25.004 THz
x = h nu/2kT at 1200 K, well: 2.0997 0.5599 0.4799
x at 1200 K, saddle: 0.8999 0.7999
ln(sinh x/x), well: 0.6496 0.0517 0.0381
ln(sinh x/x), saddle: 0.1315 0.1044
ln(quantum/classical): 0.5035; leading term 0.5838
ln(hybrid/classical): 1.4398
T(K) quantum/class. hybrid/class. hybrid/quantum Eckart tunnelling
500 7.314 31.673 4.331 1.685
700 3.385 11.801 3.487 1.296
1000 1.990 5.628 2.828 1.136
1200 1.654 4.220 2.550 1.093
1500 1.402 3.164 2.257 1.060
2000 1.219 2.372 1.946 1.034
1200 K classical: k 3.577e+08 1/s, D 2.236e-07 cm2/s, time 2.237e-04 s
1200 K quantum: k 5.918e+08 1/s, D 3.699e-07 cm2/s, time 1.352e-04 s
1200 K hybrid: k 1.509e+09 1/s, D 9.434e-07 cm2/s, time 5.300e-05 s
500 K classical: k 3.146e+01 1/s, D 1.967e-14 cm2/s, time 2.543e+03 s
500 K quantum: k 2.301e+02 1/s, D 1.438e-13 cm2/s, time 3.477e+02 s
500 K hybrid: k 9.966e+02 1/s, D 6.229e-13 cm2/s, time 8.028e+01 s
prefactor paired with shifted barrier, 1200 K: 15.37 THz
apparent activation energy, 1200 K: 1.1089 eV
apparent activation energy, 500 K: 1.0809 eV
equal-error temperature, no tunnelling: 684 K
equal-error temperature, with tunnelling: 922 K
single well mode, equal errors at h nu/kT = 8.615
error ratio on doubling T: classical 3.998, hybrid 1.975
H/D ratio 1200 K: classical 1.414, quantum 1.787, hybrid 2.156
wrong-sign set, well (THz): 100.0 10.0 10.0 saddle: 70.0 60.0
its factors at 1200 K: quantum 1.074, hybrid 0.819
parabolic tunnelling factor, 1200 K: 1.087
parabolic formula diverges at 267 K
quantum x tunnelling / classical, 1200 K: 1.809
hybrid / (quantum x tunnelling): 2.333
O-H stretch quantum factor: harmonic 1.915, Morse 1.883 (depth 4.6 eV)
Morse/harmonic classical partition function: 1.012
host modes 15.0 to 16.5 THz (three): quantum 0.991, prefactor 0.751
rate factor for 0.05 eV barrier error, 1200 K: 1.622
checks complete
```
